# Mean Etch Rate Through a Fluorocarbon Film of Fluctuating Thickness: a numerical check

```python
"""Result under test: if the local etch rate is R(x) = R0*exp(-x/L) and the film
thickness x is Gaussian (mean m, standard deviation s, negligible weight at x < 0,
even after weighting by the rate),
then mean rate / rate at mean thickness = exp(s^2/(2 L^2)).
Lengths in nm, rates in nm/min, times in min.
Tests use quadrature of the definition and a random two-dimensional film."""
import numpy as np
from scipy.integrate import quad
from scipy.ndimage import gaussian_filter
from scipy.stats import norm, gamma

# Round model inputs: silicon under a fluorocarbon film during oxide etching
m, L, s = 3.0, 1.0, 0.5
R0, oxide_rate, overetch = 400.0, 300.0, 0.5
corr_length = 100.0        # thickness correlation: exp(-r^2/(2 corr_length^2))


def rate(x, length=L):
    return R0 * np.exp(-x / length)


def film_average(func, mean=m, width=s):
    """Average over a Gaussian restricted to x >= 0 and renormalised."""
    top = mean + 12 * width
    opts = dict(epsabs=1e-12, epsrel=1e-11, limit=300, points=[mean])
    weight = quad(lambda x: norm.pdf(x, mean, width), 0, top, **opts)[0]
    total = quad(lambda x: func(x) * norm.pdf(x, mean, width), 0, top, **opts)[0]
    return total / weight


# Main law and its direct consequences
factor = np.exp(s**2 / (2 * L**2))
rate_at_mean = rate(m)
mean_rate = film_average(rate)
assert abs(mean_rate / rate_at_mean / factor - 1) < 1e-6
weighted_thickness = film_average(lambda x: x * rate(x)) / mean_rate
assert abs(weighted_thickness - (m - s**2 / L)) < 1e-6
equivalent_thickness = -L * np.log(mean_rate / R0)
assert abs(equivalent_thickness - (m - s**2 / (2 * L))) < 1e-6
log_slope = np.log(film_average(rate, m + 0.2) / film_average(rate, m - 0.2)) / 0.4
assert abs(log_slope + 1 / L) < 1e-5

# Small-width expansion: error of 1 + s^2/(2L^2) must fall as s^4
errors = [film_average(rate, m, w) / rate_at_mean - 1 - w**2 / (2 * L**2)
          for w in (0.2, 0.1)]
assert abs(errors[0] / errors[1] - 16) < 0.5

# Broad film, where the cut-off at zero thickness matters
broad = 1.5
true_mean = film_average(lambda x: x, m, broad)
true_std = np.sqrt(film_average(lambda x: (x - true_mean)**2, m, broad))
broad_rate = film_average(rate, m, broad)
cut_formula = (rate_at_mean * np.exp(broad**2 / (2 * L**2))
               * norm.cdf(m / broad - broad / L) / norm.cdf(m / broad))
assert abs(broad_rate / cut_formula - 1) < 1e-8
broad_actual = broad_rate / rate(true_mean)
broad_law = np.exp(true_std**2 / (2 * L**2))
assert broad_law > 1.05 * broad_actual

# Loss and roughness for a thickness pattern frozen during the overetch
loss_at_mean = rate_at_mean * overetch
mean_loss = mean_rate * overetch
rough = np.sqrt(film_average(lambda x: (rate(x) * overetch - mean_loss)**2))
assert abs(rough / (mean_loss * np.sqrt(np.exp(s**2 / L**2) - 1)) - 1) < 1e-5

# Random film with the stated correlation, sampled on a periodic grid
pixels_per_corr = 5.0
pixel = corr_length / pixels_per_corr
kernel = pixels_per_corr / np.sqrt(2)
noise = np.random.default_rng(7).standard_normal((1024, 1024))
film = m + s * np.sqrt(4 * np.pi) * kernel * gaussian_filter(
    noise, kernel, mode="wrap", truncate=6)
local_rate = rate(film)
surface_factor = local_rate.mean() / rate(film.mean())
# Sampling error is below one percent for several thousand independent patches
assert abs(surface_factor / factor - 1) < 0.03
fast_fraction = norm.cdf(-s / (2 * L))
assert abs((local_rate > local_rate.mean()).mean() - fast_fraction) < 0.03
assert abs(np.median(local_rate) / rate_at_mean - 1) < 0.04


def derivative(field, axis):
    def shifted(n):
        return np.roll(field, -n, axis)
    return (8 * (shifted(1) - shifted(-1)) - shifted(2) + shifted(-2)) / (12 * pixel)


loss_map = local_rate * overetch
slope_squared = derivative(loss_map, 0)**2 + derivative(loss_map, 1)**2
rms_slope = np.sqrt(2) * loss_at_mean * np.exp(s**2 / L**2) * s / (L * corr_length)
assert abs(np.sqrt(slope_squared.mean()) / rms_slope - 1) < 0.08

# Neglected: vertical ions cross a tilted film along a longer path (end of overetch)
slant = -((m - 3 * s**2 / L) / L * loss_at_mean**2 * np.exp(4 * s**2 / L**2)
          * s**2 / (L * corr_length)**2)
slant_direct = rate(film * np.sqrt(1 + slope_squared)).mean() / local_rate.mean() - 1
# Sampling error of the steep thin spots and higher orders are each about 5 percent
assert abs(slant_direct / slant - 1) < 0.25

# Neglected: lateral ion spread averages the thickness over a Gaussian spot
spot_test = 0.5 * pixels_per_corr
variance_ratio = gaussian_filter(film, spot_test, mode="wrap").var() / film.var()
assert abs(variance_ratio * (1 + 2 * 0.5**2) - 1) < 0.05
ion_spread = 1.0
spread_change = np.exp(s**2 / (2 * L**2)
                       * (1 / (1 + 2 * (ion_spread / corr_length)**2) - 1)) - 1

# Neglected: cut-off at zero, and attenuation that stays constant below a minimum thickness
cut_change = norm.cdf(m / s - s / L) / norm.cdf(m / s) - 1
x_min = 1.0
cap_change = film_average(lambda x: rate(max(x, x_min))) / mean_rate - 1
assert cap_change < 0

# Neglected: skewed thickness (shifted gamma distribution, same mean and width)
skewness = 0.5
shape = 4 / skewness**2
skew_dist = gamma(shape, loc=m - s * np.sqrt(shape), scale=s / np.sqrt(shape))
low = m - s * np.sqrt(shape)
assert low >= 0
skew_factor = quad(lambda x: rate(x) * skew_dist.pdf(x), low, m + 20 * s,
                   points=[m], limit=300)[0] / rate_at_mean
skew_log = s**2 / (2 * L**2) - skewness * s**3 / (6 * L**3)
assert abs(np.log(skew_factor) - skew_log) < 0.002
skew_change = skew_factor / factor - 1

# Neglected: two equal ion groups whose attenuation lengths differ from L
length_split = 0.1


def two_group_rate(x):
    return 0.5 * (rate(x, L * (1 - length_split)) + rate(x, L * (1 + length_split)))


group_change = film_average(two_group_rate) / two_group_rate(m) / factor - 1

# Neglected: ion flux higher where the film is thinner (full anticorrelation)
flux_spread = 0.05
flux_change = film_average(
    lambda x: rate(x) * (1 - flux_spread * (x - m) / s)) / mean_rate - 1
assert abs(flux_change - flux_spread * s / L) < 1e-6

# Sensitivity to input errors
s_error, L_error = 0.2, 0.1
factor_s_high = film_average(rate, m, s * (1 + s_error)) / rate_at_mean
rate_L_high = rate(m, L * (1 + L_error)) / rate_at_mean - 1

print(f"Mean film thickness m = {m:.2f} nm")
print(f"Attenuation length L = {L:.2f} nm")
print(f"Thickness standard deviation s = {s:.2f} nm")
print(f"Extrapolated bare rate R0 = {R0:.0f} nm/min")
print(f"Oxide etch rate = {oxide_rate:.0f} nm/min")
print(f"Overetch time = {overetch * 60:.0f} s")
print(f"Lateral correlation length = {corr_length:.0f} nm")
print(f"m/s = {m / s:.2f}; m/s - s/L = {m / s - s / L:.2f}")
print(f"Exponent s^2/(2L^2) = {s**2 / (2 * L**2):.4f}")
print(f"Enhancement, law = {factor:.4f}")
print(f"Enhancement, quadrature = {mean_rate / rate_at_mean:.4f}")
print(f"Enhancement, random film = {surface_factor:.4f}")
print(f"Enhancement, first order in s^2 = {1 + s**2 / (2 * L**2):.4f}")
print(f"Rate at mean thickness = {rate_at_mean:.2f} nm/min")
print(f"Mean rate = {mean_rate:.2f} nm/min")
print(f"Rate-weighted mean thickness = {weighted_thickness:.3f} nm")
print(f"Equivalent uniform thickness = {equivalent_thickness:.3f} nm")
print(f"Slope of ln(mean rate) against m = {log_slope:.4f} per nm")
print(f"Area fraction faster than mean = {fast_fraction:.3f}")
print(f"Selectivity from mean thickness = {oxide_rate / rate_at_mean:.2f}")
print(f"Selectivity from mean rate = {oxide_rate / mean_rate:.2f}")
print(f"Silicon loss from mean thickness = {loss_at_mean:.2f} nm")
print(f"Mean silicon loss = {mean_loss:.2f} nm")
print(f"Rms roughness, frozen pattern = {rough:.2f} nm")
print(f"Rms slope, frozen pattern = {rms_slope:.4f}")
print(f"Broad film: parent s = {broad:.2f} nm, same parent m")
print(f"Broad film: true mean = {true_mean:.3f} nm, true std = {true_std:.3f} nm")
print(f"Broad film: true enhancement = {broad_actual:.3f}")
print(f"Broad film: law with true std = {broad_law:.3f}")
print("Neglected effects, change of mean rate or enhancement:")
print(f"Cut-off at zero thickness: {100 * cut_change:.1e} %")
print(f"No attenuation change below {x_min:.1f} nm: {100 * cap_change:.4f} %")
print(f"Skewness {skewness:.1f}: {100 * skew_change:.2f} %")
print(f"Enhancement with two ion groups, L +/- {100 * length_split:.0f} %: {100 * group_change:.2f} %")
print(f"Flux spread {100 * flux_spread:.0f} %, anticorrelated: {100 * flux_change:.2f} %")
print(f"Ion lateral spread {ion_spread:.1f} nm: {100 * spread_change:.4f} %")
print(f"Slanted path at end, formula: {100 * slant:.2f} %")
print(f"Slanted path at end, random film: {100 * slant_direct:.2f} %")
print(f"Enhancement if s is {100 * s_error:.0f} % larger = {factor_s_high:.4f}")
print(f"Rate at m if L is {100 * L_error:.0f} % larger: {100 * rate_L_high:.1f} % change")
print("checks complete")
```

It prints:

```
Mean film thickness m = 3.00 nm
Attenuation length L = 1.00 nm
Thickness standard deviation s = 0.50 nm
Extrapolated bare rate R0 = 400 nm/min
Oxide etch rate = 300 nm/min
Overetch time = 30 s
Lateral correlation length = 100 nm
m/s = 6.00; m/s - s/L = 5.50
Exponent s^2/(2L^2) = 0.1250
Enhancement, law = 1.1331
Enhancement, quadrature = 1.1331
Enhancement, random film = 1.1312
Enhancement, first order in s^2 = 1.1250
Rate at mean thickness = 19.91 nm/min
Mean rate = 22.57 nm/min
Rate-weighted mean thickness = 2.750 nm
Equivalent uniform thickness = 2.875 nm
Slope of ln(mean rate) against m = -1.0000 per nm
Area fraction faster than mean = 0.401
Selectivity from mean thickness = 15.06
Selectivity from mean rate = 13.29
Silicon loss from mean thickness = 9.96 nm
Mean silicon loss = 11.28 nm
Rms roughness, frozen pattern = 6.01 nm
Rms slope, frozen pattern = 0.0904
Broad film: parent s = 1.50 nm, same parent m
Broad film: true mean = 3.083 nm, true std = 1.412 nm
Broad film: true enhancement = 2.368
Broad film: law with true std = 2.711
Neglected effects, change of mean rate or enhancement:
Cut-off at zero thickness: -1.8e-06 %
No attenuation change below 1.0 nm: -0.0026 %
Skewness 0.5: -0.95 %
Enhancement with two ion groups, L +/- 10 %: -0.34 %
Flux spread 5 %, anticorrelated: 2.50 %
Ion lateral spread 1.0 nm: -0.0025 %
Slanted path at end, formula: -1.52 %
Slanted path at end, random film: -1.42 %
Enhancement if s is 20 % larger = 1.1972
Rate at m if L is 10 % larger: 31.4 % change
checks complete
```
